# Counting the modes of a disordered harmonic chain by Sturm signs: a program that tests the result

```python
"""
Result under test: for a chain of masses m_i joined by springs k_i, the number of
modes with squared angular frequency strictly below lam equals the number of
negative pivots d_i of the recursion
    d_i = k_(i-1) + k_i - lam*m_i - k_(i-1)**2 / d_(i-1).
springs[0] and springs[N] tie the end masses to walls (0 = free end);
springs[i] joins masses i and i+1 (counted from 1). lam = omega**2.
The example is a Si/Ge film of randomly thick layers: longitudinal modes with zero
in-plane wavevector, each atomic plane being one mass (per atom of the plane).
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh, eigvalsh_tridiagonal, eigvals_banded

TINY = 1e-200          # positive stand-in for a pivot that is exactly zero


def count_below(masses, springs, lam):
    """Negative pivots; lam may be an array, masses may hold many chains as columns."""
    lam = np.asarray(lam, dtype=float)
    pivot = springs[0] + springs[1] - lam * masses[0]
    pivot = np.where(pivot == 0, TINY, pivot)
    count = (pivot < 0).astype(int)
    for i in range(1, len(masses)):
        pivot = (springs[i] + springs[i + 1] - lam * masses[i]
                 - springs[i] ** 2 / pivot)
        pivot = np.where(pivot == 0, TINY, pivot)
        count = count + (pivot < 0)
    return count


def pivot_list(masses, springs, lam):
    pivots = [springs[0] + springs[1] - lam * masses[0]]
    for i in range(1, len(masses)):
        pivots.append(springs[i] + springs[i + 1] - lam * masses[i]
                      - springs[i] ** 2 / pivots[-1])
    return np.array(pivots)


def dense_modes(masses, springs):
    """Squared frequencies from the elastic energy, bond by bond."""
    n = len(masses)
    stiffness = np.zeros((n, n))
    stiffness[0, 0] += springs[0]
    stiffness[-1, -1] += springs[n]
    for i in range(n - 1):
        stretch = np.zeros(n)
        stretch[i], stretch[i + 1] = -1.0, 1.0
        stiffness += springs[i + 1] * np.outer(stretch, stretch)
    return eigh(stiffness, np.diag(masses), eigvals_only=True)


rng = np.random.default_rng(12345)

# Count against dense diagonalisation, on both sides of every eigenvalue
for free_ends in (False, True):
    m = rng.uniform(1, 3, 150)
    k = rng.uniform(0.5, 2, 151)
    if free_ends:
        k[0] = k[-1] = 0.0
    modes = dense_modes(m, k)
    window = 1e-12 * modes[-1]
    order = np.arange(len(m))
    assert np.array_equal(count_below(m, k, modes - window), order)
    assert np.array_equal(count_below(m, k, modes + window), order + 1)

# Sign changes of the propagated displacement, and the slope of the last pivot
m = rng.uniform(1, 3, 30)
k = rng.uniform(0.5, 2, 31)
for lam in rng.uniform(0.05, 4, 40):
    u = [0.0, 1.0]
    for i in range(30):
        left_pull = k[i] * (u[-1] - u[-2])
        u.append(u[-1] + (left_pull - lam * m[i] * u[-1]) / k[i + 1])
    u = np.array(u[1:])
    changes = np.sum(u[1:] * u[:-1] < 0)
    assert changes == np.sum(dense_modes(m, k) < lam)
    assert changes == count_below(m, k, lam)
    slope = pivot_list(m, k, lam + 1e-30j)[-1].imag / 1e-30
    expected = -np.sum(m * u[:-1] ** 2) / u[-2] ** 2
    assert abs(slope / expected - 1) < 1e-6

# Exactly vanishing pivots in uniform chains with known modes
for n in range(2, 13):
    known = 4 * np.sin(np.pi * np.arange(1, n + 1) / (2 * (n + 1))) ** 2
    for lam in (1.0, 2.0, 3.0):
        strict = np.sum(known < lam - 1e-9)
        assert count_below(np.ones(n), np.ones(n + 1), lam) == strict

# Cutting bonds raises the count by at most one per cut
m = rng.uniform(1, 3, 120)
k = rng.uniform(0.5, 2, 121)
k[0] = k[-1] = 0.0
whole = dense_modes(m, k)
pieces = []
for start in range(0, 120, 30):
    k_piece = k[start:start + 31].copy()
    k_piece[0] = k_piece[-1] = 0.0
    pieces.append(dense_modes(m[start:start + 30], k_piece))
pieces = np.sort(np.concatenate(pieces))
lams = rng.uniform(0.01, 5, 500)
excess = np.searchsorted(pieces, lams) - np.searchsorted(whole, lams)
assert excess.min() >= 0 and excess.max() <= 3

# Sample-to-sample scatter of the count per mass falls as length**(-1/2)
scatter = []
for n in (500, 8000):
    many = rng.choice([1.0, 3.0], size=(n, 400))
    scatter.append(np.std(count_below(many, np.ones(n + 1), 1.5) / n))
scatter_ratio = scatter[0] / scatter[1]
assert 3.0 < scatter_ratio < 5.3      # 4 expected; sampling error of each std ~4 %

# Low-frequency law with random masses and random springs
n = 20000
m = rng.uniform(1, 3, n)
k = rng.uniform(0.5, 2, n + 1)
omega = 0.02
law = n * omega / np.pi * np.sqrt(np.mean(m) * np.mean(1 / k))
low_count = int(count_below(m, k, omega ** 2))
assert abs(low_count / law - 1) < 0.02

# Four-mass chain to follow by hand
hand_m = np.array([1.0, 2.0, 1.0, 2.0])
hand_k = np.ones(5)
hand_lam = 1.5
hand_pivots = pivot_list(hand_m, hand_k, hand_lam)
hand_modes = dense_modes(hand_m, hand_k)
assert np.sum(hand_pivots < 0) == np.sum(hand_modes < hand_lam)
print("Hand chain masses (unit mass):", hand_m, " all springs 1")
print("Hand chain trial lam (k/m units):", hand_lam)
print("Hand chain pivots:", np.round(hand_pivots, 4))
print("Hand chain negative pivots:", int(np.sum(hand_pivots < 0)))
print("Hand chain eigenvalues:", np.round(hand_modes, 4))
print(f"Random chain, {n} masses, omega={omega}: count {low_count}, law {law:.1f}")
print(f"Scatter ratio, 500 against 8000 masses: {scatter_ratio:.2f}")

# Si/Ge film: rough typical inputs
K_PLANE = 110.0                           # N/m per atom, rough
SPACING = 0.14                            # nm, rough
M_SI = 28.09 * constants.atomic_mass
M_GE = 72.63 * constants.atomic_mass
N_PLANES = 7424
THIN, THICK = 4, 12                       # planes per layer, equally likely


def lam_of(f_thz):
    return (2 * np.pi * 1e12 * np.asarray(f_thz, dtype=float)) ** 2


def random_film(generator):
    planes, germanium = [], False
    while len(planes) < N_PLANES:
        planes.extend([germanium] * int(generator.integers(THIN, THICK + 1)))
        germanium = not germanium
    return np.array(planes[:N_PLANES])


is_ge = random_film(rng)
mass = np.where(is_ge, M_GE, M_SI)
spring = np.full(N_PLANES + 1, K_PLANE)
periodic_mass = np.tile([M_SI] * 8 + [M_GE] * 8, N_PLANES // 16)
top_si = np.sqrt(K_PLANE / M_SI) / np.pi / 1e12
top_ge = np.sqrt(K_PLANE / M_GE) / np.pi / 1e12
print(f"Film: {N_PLANES} planes, {N_PLANES * SPACING:.0f} nm, "
      f"spring {K_PLANE:.0f} N/m, spacing {SPACING} nm")
print(f"Layer thickness range: {THIN} to {THICK} planes; "
      f"Ge planes: {int(is_ge.sum())}")
print(f"Masses: Si {M_SI / constants.atomic_mass:.2f} u, "
      f"Ge {M_GE / constants.atomic_mass:.2f} u")
print(f"Band top of pure chains: Si {top_si:.2f} THz, Ge {top_ge:.2f} THz")

# Whole film against a root-free QL diagonalisation
diagonal = (spring[:-1] + spring[1:]) / mass / lam_of(1.0)
coupling = -spring[1:-1] / np.sqrt(mass[:-1] * mass[1:]) / lam_of(1.0)
film_modes = eigvalsh_tridiagonal(diagonal, coupling, lapack_driver="sterf")
trial = np.sort(rng.uniform(0.05, 16, 300))
assert np.array_equal(count_below(mass, spring, lam_of(trial)),
                      np.searchsorted(film_modes, trial ** 2))

table_f = np.array([0.5, 1, 2, 4, 6, 8, 10, 12, 14, 15])
table_random = count_below(mass, spring, lam_of(table_f))
table_periodic = count_below(periodic_mass, spring, lam_of(table_f))
print("f (THz) | modes below, random film | per plane | periodic film")
for f, a, b in zip(table_f, table_random, table_periodic):
    print(f"{f:5.1f} | {a:5d} | {a / N_PLANES:.4f} | {b:5d}")

below_ge_top = int(count_below(mass, spring, lam_of(top_ge)))
assert below_ge_top >= is_ge.sum()
print(f"Modes below the Ge band top: {below_ge_top}")

f_low = 0.2
film_low = int(count_below(mass, spring, lam_of(f_low)))
film_law = 2 * f_low * 1e12 * N_PLANES * np.sqrt(mass.mean() / K_PLANE)
assert abs(film_low / film_law - 1) < 0.05
print(f"At {f_low} THz: count {film_low}, low-frequency law {film_law:.1f}")

# First minigap of the periodic film from the Bloch trace of one period
grid = np.arange(0.05, 3.0, 0.001)
period = np.tile(np.eye(2), (len(grid), 1, 1))
for plane_mass in periodic_mass[:16]:
    step = np.zeros((len(grid), 2, 2))
    step[:, 0, 0] = 2 - lam_of(grid) * plane_mass / K_PLANE
    step[:, 0, 1] = -1
    step[:, 1, 0] = 1
    period = step @ period
half_trace = (period[:, 0, 0] + period[:, 1, 1]) / 2
first = int(np.argmax(half_trace < -1))
last = first
while half_trace[last + 1] < -1:
    last += 1
gap = np.array([grid[first], grid[last]])
gap_periodic = int(np.diff(count_below(periodic_mass, spring, lam_of(gap)))[0])
gap_random = int(np.diff(count_below(mass, spring, lam_of(gap)))[0])
assert gap_periodic <= 2 and gap_random > 20
print(f"First minigap, periodic film: {gap[0]:.3f} to {gap[1]:.3f} THz")
print(f"Modes inside it: periodic {gap_periodic}, random {gap_random}")

# Lower of the two middle modes, by counting alone, 64 subintervals per round
target = N_PLANES // 2
low, high = 0.0, 16.5
rounds = 7
for _ in range(rounds):
    points = np.linspace(low, high, 65)
    hit = int(np.searchsorted(count_below(mass, spring, lam_of(points)), target))
    low, high = points[hit - 1], points[hit]
middle = (low + high) / 2
middle_ql = np.sqrt(film_modes[target - 1])
assert abs(middle - middle_ql) < 1e-8
print(f"Mode {target} by counting, {rounds} rounds: {middle:.8f} THz")
print(f"Mode {target} by diagonalisation: {middle_ql:.8f} THz")

# Scatter between films
films = np.array([np.where(random_film(rng), M_GE, M_SI) for _ in range(12)]).T
film_counts = count_below(films, spring, lam_of(6.0))
print(f"12 films at 6 THz: mean {film_counts.mean():.1f}, "
      f"standard deviation {film_counts.std(ddof=1):.1f} modes")

# Neglected effects, as changes of the count at two frequencies
probe = np.array([2.0, 6.0])
base = count_below(mass, spring, lam_of(probe))


def report(label, changed, reference):
    shift = changed - reference
    percent = 100 * shift / reference
    print(f"{label}: {shift[0]:+d} ({percent[0]:+.1f} %), "
          f"{shift[1]:+d} ({percent[1]:+.1f} %)")


print("Change of the count at 2 THz and at 6 THz:")
for change in (-0.10, 0.10):
    altered = spring.copy()
    altered[1:-1] *= 1 + change * (is_ge[:-1].astype(float) + is_ge[1:]) / 2
    report(f"Ge bonds {100 * change:+.0f} %",
           count_below(mass, altered, lam_of(probe)), base)

mixed = mass.copy()
steps = np.flatnonzero(is_ge[:-1] != is_ge[1:])
mixed[steps] = mixed[steps + 1] = (M_SI + M_GE) / 2
report("Interfaces mixed, one plane each side",
       count_below(mixed, spring, lam_of(probe)), base)

softening = 0.005                          # rough, for 100 K of heating
report(f"Frequencies lowered by {100 * softening:.1f} %",
       count_below(mass, spring, lam_of(probe / (1 - softening))), base)

free = spring.copy()
free[0] = free[-1] = 0.0
free_counts = count_below(mass, free, lam_of(probe))
assert np.all(free_counts - base >= 0) and np.all(free_counts - base <= 2)
report("Free ends", free_counts, base)

sound_rough = 8.4                          # km/s, rough value for Si along [001]
sound_chain = SPACING * 1e-9 * np.sqrt(K_PLANE / M_SI) / 1e3
k_second = K_PLANE * ((sound_rough / sound_chain) ** 2 - 1) / 4
n_part = 2000
part = mass[:n_part]
band = np.zeros((3, n_part))
band[0] = 2 * (K_PLANE + k_second) / part
band[1, :-1] = -K_PLANE / np.sqrt(part[:-1] * part[1:])
band[2, :-2] = -k_second / np.sqrt(part[:-2] * part[2:])
second_modes = np.sort(eigvals_banded(band / lam_of(1.0), lower=True))
part_base = count_below(part, spring[:n_part + 1], lam_of(probe))
report(f"Second-neighbour planes (first {n_part} planes)",
       np.searchsorted(second_modes, probe ** 2), part_base)
print(f"Si sound speed: chain {sound_chain:.2f} km/s, rough real {sound_rough} km/s; "
      f"second spring {k_second:.1f} N/m")

width = 0.1                                # THz, rough width of the Si optical line at 300 K
edges = lam_of([6.0 - width / 2, 6.0 + width / 2])
in_width = int(np.diff(count_below(mass, spring, edges))[0])
assert in_width > 0
print(f"Modes within a {width} THz width at 6 THz: {in_width}, "
      f"mean spacing {1000 * width / in_width:.2f} GHz")

print("PASS")
```

Output:

```
Hand chain masses (unit mass): [1. 2. 1. 2.]  all springs 1
Hand chain trial lam (k/m units): 1.5
Hand chain pivots: [ 0.5    -3.      0.8333 -2.2   ]
Hand chain negative pivots: 2
Hand chain eigenvalues: [0.2514 0.8359 2.1641 2.7486]
Random chain, 20000 masses, omega=0.02: count 173, law 173.3
Scatter ratio, 500 against 8000 masses: 3.75
Film: 7424 planes, 1039 nm, spring 110 N/m, spacing 0.14 nm
Layer thickness range: 4 to 12 planes; Ge planes: 3743
Masses: Si 28.09 u, Ge 72.63 u
Band top of pure chains: Si 15.46 THz, Ge 9.61 THz
f (THz) | modes below, random film | per plane | periodic film
  0.5 |   206 | 0.0277 |   205
  1.0 |   415 | 0.0559 |   463
  2.0 |   798 | 0.1075 |   806
  4.0 |  1634 | 0.2201 |  1643
  6.0 |  2539 | 0.3420 |  2538
  8.0 |  3620 | 0.4876 |  3610
 10.0 |  5219 | 0.7030 |  5104
 12.0 |  5775 | 0.7779 |  5569
 14.0 |  6452 | 0.8691 |  6496
 15.0 |  7010 | 0.9442 |  6960
Modes below the Ge band top: 5116
At 0.2 THz: count 82, low-frequency law 82.0
First minigap, periodic film: 0.996 to 1.321 THz
Modes inside it: periodic 1, random 112
Mode 3712 by counting, 7 rounds: 8.14745777 THz
Mode 3712 by diagonalisation: 8.14745777 THz
12 films at 6 THz: mean 2534.5, standard deviation 4.5 modes
Change of the count at 2 THz and at 6 THz:
Ge bonds -10 %: +28 (+3.5 %), +107 (+4.2 %)
Ge bonds +10 %: -23 (-2.9 %), -86 (-3.4 %)
Interfaces mixed, one plane each side: +3 (+0.4 %), +21 (+0.8 %)
Frequencies lowered by 0.5 %: +3 (+0.4 %), +16 (+0.6 %)
Free ends: +1 (+0.1 %), +1 (+0.0 %)
Second-neighbour planes (first 2000 planes): -38 (-17.8 %), -118 (-17.3 %)
Si sound speed: chain 6.80 km/s, rough real 8.4 km/s; second spring 14.5 N/m
Modes within a 0.1 THz width at 6 THz: 52, mean spacing 1.92 GHz
PASS
```
